# Does the smallest kappa always set the tunnelling decay of a ladder?: a program that tests the result

```python
"""
Result under test: in a mirror-symmetric two-leg ladder the slowest evanescent
mode can be odd; contacts that inject only even states then give a transmission
that decays with the LARGER, even decay constant.

Ladder: N rungs, spacing A_NM, site level 0, leg hopping -T_LEG, rung hopping
-T_RUNG.  Even/odd chains have levels -T_RUNG/+T_RUNG.  Above both bands
    cosh(theta_s) = (E - level_s) / (2 T_LEG),   kappa_s = theta_s / A_NM.
Each lead is a chain (hopping -T_LEAD, band centre at E) whose end site couples
to the two legs of an end rung with amplitudes -v1, -v2; its broadening is
Gamma = 2 (v1^2 + v2^2) / T_LEAD.  Energies are in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

A_NM, T_LEG, T_RUNG, T_LEAD = 0.4, 0.6, 0.3, 2.0
E_F, GAMMA, N_EX = 1.9, 0.3, 6
DETUNING, CONTACT_RATIO, DISORDER = 0.05, 0.9, 0.05
LUMO_CENTRE, WORK_FUNCTION, BIAS = 5.5, 5.0, 0.1
TEMP_USE, TEMP_ROOM = 77.0, 300.0


def contact(v1, v2):
    """Coupling vector with the given direction and total broadening GAMMA."""
    vec = np.array([v1, v2], float)
    return vec / np.linalg.norm(vec) * np.sqrt(GAMMA * T_LEAD / 2)


EVEN = contact(1, 1)


def scatter(energy, levels, v_left, v_right):
    """Wave matching with explicit leads: returns r, tau and ladder amplitudes."""
    n = len(levels)
    mat = np.zeros((2 * n + 2, 2 * n + 2), complex)
    rhs = np.zeros(2 * n + 2, complex)
    for j in range(n):
        k = 1 + 2 * j
        mat[k, k] = energy - levels[j][0]
        mat[k + 1, k + 1] = energy - levels[j][1]
        mat[k, k + 1] = mat[k + 1, k] = T_RUNG
        if j < n - 1:
            for leg in (0, 1):
                mat[k + leg, k + leg + 2] = T_LEG
                mat[k + leg + 2, k + leg] = T_LEG
    mat[0, 0] = mat[-1, -1] = 1j * T_LEAD
    mat[0, 1:3] = v_left
    mat[1:3, 0] = v_left
    mat[-1, -3:-1] = v_right
    mat[-3:-1, -1] = v_right
    rhs[0] = 1j * T_LEAD
    rhs[1:3] = -v_left
    sol = np.linalg.solve(mat, rhs)
    return sol[0], sol[-1], sol[1:-1].reshape(n, 2)


def t_wave(n, v_left=EVEN, v_right=EVEN, detuning=0.0):
    levels = np.tile([detuning / 2, -detuning / 2], (n, 1))
    return abs(scatter(E_F, levels, v_left, v_right)[1]) ** 2


def theta_of(energy, level):
    return np.arccosh((energy - level) / (2 * T_LEG))


def chain_ends(theta, n):
    """End-diagonal and end-to-end Green function of an isolated chain."""
    den = T_LEG * np.sinh((n + 1) * theta)
    return np.sinh(n * theta) / den, (-1) ** (n + 1) * np.sinh(theta) / den


def t_from_ends(p_left, p_right, q, g_left=GAMMA, g_right=GAMMA):
    den = ((1 + 0.5j * g_left * p_left) * (1 + 0.5j * g_right * p_right)
           + g_left * g_right * q ** 2 / 4)
    return g_left * g_right * abs(q / den) ** 2


def t_channel(energy, level, n):
    p, q = chain_ends(theta_of(energy, level), n)
    return t_from_ends(p, p, q)


def t_general(n, v_left, v_right):
    to_parity = np.array([[1, 1], [1, -1]]) / np.sqrt(2)
    left = to_parity @ v_left / np.linalg.norm(v_left)
    right = to_parity @ v_right / np.linalg.norm(v_right)
    ends = np.array([chain_ends(theta_of(E_F, lev), n)
                     for lev in (-T_RUNG, T_RUNG)])
    return t_from_ends(left ** 2 @ ends[:, 0], right ** 2 @ ends[:, 0],
                       np.sum(left * right * ends[:, 1]),
                       2 * v_left @ v_left / T_LEAD,
                       2 * v_right @ v_right / T_LEAD)


def complex_bands(energy):
    """Decaying modes from the transfer matrix: sorted (theta, parity)."""
    rung = np.array([[0, -T_RUNG], [-T_RUNG, 0]])
    transfer = np.block([[(rung - energy * np.eye(2)) / T_LEG, -np.eye(2)],
                         [np.eye(2), np.zeros((2, 2))]])
    lam, vec = np.linalg.eig(transfer)
    modes = []
    for j in range(4):
        if abs(lam[j]) < 1:
            u = vec[:2, j]
            parity = 2 * np.real(np.conj(u[0]) * u[1]) / np.vdot(u, u).real
            modes.append((-np.log(abs(lam[j])), parity))
    return sorted(modes)


def t_separate_reservoirs(n):
    """Trace formula when every end site has its own reservoir."""
    ham = (np.kron(np.eye(n), [[0, -T_RUNG], [-T_RUNG, 0]])
           + np.kron(np.eye(n, k=1) + np.eye(n, k=-1), -T_LEG * np.eye(2)))
    broad_l, broad_r = np.zeros((2, 2 * n, 2 * n))
    broad_l[:2, :2] = GAMMA * np.eye(2)
    broad_r[-2:, -2:] = GAMMA * np.eye(2)
    green = np.linalg.inv(E_F * np.eye(2 * n) - ham
                          + 0.5j * (broad_l + broad_r))
    return np.trace(broad_l @ green @ broad_r @ green.conj().T).real


# --- complex bands: decay constants, parity, and order reversal below bands
th_e, th_o = theta_of(E_F, -T_RUNG), theta_of(E_F, T_RUNG)
modes = complex_bands(E_F)
assert len(modes) == 2
assert np.allclose([m[0] for m in modes], [th_o, th_e], rtol=1e-10)
assert np.allclose([m[1] for m in modes], [-1, 1], atol=1e-9)
modes_below = complex_bands(-E_F)
assert np.allclose([m[1] for m in modes_below], [1, -1], atol=1e-9)
bloch = np.array([np.linalg.eigvalsh([[-2 * T_LEG * np.cos(k), -T_RUNG],
                                     [-T_RUNG, -2 * T_LEG * np.cos(k)]])
                  for k in np.linspace(-np.pi, np.pi, 201)])
top_even, top_odd = bloch.max(axis=0)
assert top_even < top_odd < E_F

# --- flux conservation at a propagating energy
r_amp, t_amp, _ = scatter(0.1, np.zeros((4, 2)), contact(1, 0.3), EVEN)
assert abs(t_amp) ** 2 > 1e-3
assert abs(abs(r_amp) ** 2 + abs(t_amp) ** 2 - 1) < 1e-10

# --- transmission formula against wave matching, even and arbitrary contacts
v_a, v_b = np.array([0.5, 0.2]), np.array([0.1, -0.4])
for n in range(2, 13):
    assert np.isclose(t_wave(n), t_channel(E_F, -T_RUNG, n), rtol=1e-8, atol=0)
    assert np.isclose(t_wave(n, v_a, v_b), t_general(n, v_a, v_b),
                      rtol=1e-8, atol=0)
psi = scatter(E_F, np.zeros((N_EX, 2)), EVEN, EVEN)[2]
odd_fraction = np.max(abs(psi[:, 0] - psi[:, 1])) / np.max(abs(psi))
assert odd_fraction < 1e-12


def t_asymptotic(n):
    g = GAMMA / (2 * T_LEG)
    return (16 * g ** 2 * np.sinh(th_e) ** 2 * np.exp(-2 * (n + 1) * th_e)
            / (1 + g ** 2 * np.exp(-2 * th_e)) ** 2)


assert np.isclose(t_wave(12), t_asymptotic(12), rtol=1e-6, atol=0)


# --- decay rates per rung for different contacts
def rate(func, n=20):
    return np.log(func(n) / func(n + 1))


rate_even = rate(t_wave)
rate_one_leg = rate(lambda n: t_wave(n, EVEN, contact(1, 0)))
rate_both_one_leg = rate(lambda n: t_wave(n, contact(1, 0), contact(1, 0)), 30)
rate_separate = rate(t_separate_reservoirs)
assert abs(rate_even - 2 * th_e) < 1e-6
assert abs(rate_one_leg - 2 * th_e) < 1e-6
assert abs(rate_both_one_leg - 2 * th_o) < 1e-4
assert abs(rate_separate - 2 * th_o) < 1e-4
t_even = t_wave(N_EX)
t_odd = t_wave(N_EX, contact(1, -1), contact(1, -1))
t_sep = t_separate_reservoirs(N_EX)
assert np.isclose(t_sep, t_even + t_odd, rtol=1e-8, atol=0)


# --- crossover length when symmetry is weakly broken
def crossover(weight, splitting):
    fast, slow = theta_of(E_F, -splitting), theta_of(E_F, splitting)
    return np.log((1 - weight) * np.sinh(fast)
                  / (weight * np.sinh(slow))) / (fast - slow) - 1


def crossover_numeric(func):
    ns = np.arange(8, 25)
    log_ratio = [np.log(np.sqrt(func(n) / t_wave(n)) - 1) for n in ns]
    return np.interp(0.0, log_ratio, ns)


big_r = np.hypot(T_RUNG, DETUNING / 2)
w_det = (1 - T_RUNG / big_r) / 2
w_con = (1 - CONTACT_RATIO) ** 2 / (2 * (1 + CONTACT_RATIO ** 2))
v_same, v_opp = contact(1, CONTACT_RATIO), contact(CONTACT_RATIO, 1)
n_det, n_con = crossover(w_det, big_r), crossover(w_con, T_RUNG)
n_det_num = crossover_numeric(lambda n: t_wave(n, detuning=DETUNING))
n_con_num = crossover_numeric(lambda n: t_wave(n, v_same, v_same))
# tolerance: the numerical ratio uses the unperturbed ladder as its reference
assert abs(n_det - n_det_num) < 0.1 and abs(n_con - n_con_num) < 0.1
n_near = int(round(n_con))
boost_same = t_wave(n_near, v_same, v_same) / t_wave(n_near)
boost_opp = t_wave(n_near, v_same, v_opp) / t_wave(n_near)
assert boost_same > 3 and boost_opp < 0.1

# --- size of neglected effects for the example
rng = np.random.default_rng(1)
samples = [abs(scatter(E_F, DISORDER * rng.standard_normal((N_EX, 2)),
                       EVEN, EVEN)[1]) ** 2 / t_even for _ in range(1000)]
dis_low, dis_mid, dis_high = np.percentile(samples, [10, 50, 90])
p_h, q_h = chain_ends(th_e, N_EX)
lumo_block = ((E_F - LUMO_CENTRE + T_RUNG) * np.eye(N_EX)
              + T_LEG * (np.eye(N_EX, k=1) + np.eye(N_EX, k=-1)))
g_lumo = np.linalg.inv(lumo_block)
lumo_ratios = sorted(t_from_ends(p_h + g_lumo[0, 0], p_h + g_lumo[0, 0],
                                 q_h + s * g_lumo[0, -1]) / t_even
                     for s in (1, -1))


def k_t(temp):
    return const.k * temp / const.e


def thermal_ratio(temp):
    def integrand(u):
        return (t_channel(E_F + u * k_t(temp), -T_RUNG, N_EX) / t_even
                / (4 * np.cosh(u / 2) ** 2))
    return quad(integrand, -15, 15)[0]


bias_ratio = quad(lambda e: t_channel(e, -T_RUNG, N_EX) / t_even,
                  E_F - BIAS / 2, E_F + BIAS / 2)[0] / BIAS
kappa_vac = np.sqrt(2 * const.m_e * WORK_FUNCTION * const.e) / const.hbar * 1e-9
length = (N_EX - 1) * A_NM
g_quantum = 2 * const.e ** 2 / const.h

print(f"spacing a = {A_NM} nm; t = {T_LEG} eV; t_r = {T_RUNG} eV")
print(f"E = {E_F} eV above HOMO-band centre; Gamma = {GAMMA} eV")
print(f"lead hopping = {T_LEAD} eV; coupling to each leg = {EVEN[0]:.4f} eV")
print(f"band tops: even {top_even:.3f} eV, odd {top_odd:.3f} eV")
print(f"cosh theta: even {np.cosh(th_e):.4f}, odd {np.cosh(th_o):.4f}")
print(f"theta: even {th_e:.4f}, odd {th_o:.4f}")
print(f"kappa: even {th_e/A_NM:.3f} /nm, odd {th_o/A_NM:.3f} /nm")
print(f"2 kappa: even {2*th_e/A_NM:.3f} /nm, odd {2*th_o/A_NM:.3f} /nm")
print(f"transfer matrix, slowest: theta {modes[0][0]:.4f},"
      f" parity {modes[0][1]:+.3f}")
print(f"transfer matrix, next: theta {modes[1][0]:.4f},"
      f" parity {modes[1][1]:+.3f}")
print(f"at E = {-E_F} eV the slowest mode has parity {modes_below[0][1]:+.3f}")
print("N, T even contacts, T odd contacts, T separate reservoirs:")
for n in (2, 4, 6, 8, 10):
    print(f"  {n:2d}  {t_wave(n):.3e}"
          f"  {t_wave(n, contact(1, -1), contact(1, -1)):.3e}"
          f"  {t_separate_reservoirs(n):.3e}")
print(f"example: N = {N_EX}, end-to-end length = {length:.2f} nm")
print(f"T even, long-ladder formula, N = {N_EX}: {t_asymptotic(N_EX):.3e}")
print(f"conductance, even contacts = {g_quantum*t_even*1e12:.3f} pS")
print(f"conductance, separate reservoirs = {g_quantum*t_sep*1e12:.1f} pS")
print(f"T separate / T even at N = {N_EX}: {t_sep/t_even:.1f}")
print(f"T drop per rung: even {np.exp(2*th_e):.2f}, odd {np.exp(2*th_o):.2f}")
print("measured decay of ln T per rung:")
print(f"  both contacts even: {rate_even:.4f}")
print(f"  left even, right on one leg: {rate_one_leg:.4f}")
print(f"  both on one leg: {rate_both_one_leg:.4f}")
print(f"  separate reservoirs: {rate_separate:.4f}")
print(f"leg detuning {DETUNING} eV: slow weight w = {w_det:.3e}")
print(f"  crossover N*: formula {n_det:.2f}, wave matching {n_det_num:.2f}")
print(f"  T / T_symmetric at N = {N_EX}:"
      f" {t_wave(N_EX, detuning=DETUNING)/t_even:.3f}")
print(f"contact ratio v2/v1 = {CONTACT_RATIO}: slow weight w = {w_con:.3e}")
print(f"  crossover N*: formula {n_con:.2f}, wave matching {n_con_num:.2f}")
print(f"  T / T_symmetric at N = {N_EX}:"
      f" {t_wave(N_EX, v_same, v_same)/t_even:.3f}")
print(f"  at N = {n_near}: same asymmetry {boost_same:.3f},"
      f" opposite {boost_opp:.4f}")
print(f"site disorder {DISORDER} eV rms, T/T_clean 10/50/90 %:"
      f" {dis_low:.2f} {dis_mid:.2f} {dis_high:.2f}")
print(f"LUMO ladder centred at {LUMO_CENTRE} eV, T ratio for two signs:"
      f" {lumo_ratios[0]:.3f}, {lumo_ratios[1]:.3f}")
print(f"thermal average / T(E): {TEMP_USE:.0f} K {thermal_ratio(TEMP_USE):.4f},"
      f" {TEMP_ROOM:.0f} K {thermal_ratio(TEMP_ROOM):.4f}")
print(f"average over {BIAS} V bias window / T(E): {bias_ratio:.4f}")
print(f"activation energy to odd band, infinite ladder = {E_F-top_odd:.3f} eV")
for temp in (TEMP_USE, TEMP_ROOM):
    print(f"  Boltzmann factor at {temp:.0f} K:"
          f" {np.exp(-(E_F-top_odd)/k_t(temp)):.2e}")
print(f"vacuum, {WORK_FUNCTION} eV barrier: kappa = {kappa_vac:.2f} /nm,"
      f" exp(-2 kappa L) = {np.exp(-2*kappa_vac*length):.1e}")
print("OK")
```

Running it gives:

```
spacing a = 0.4 nm; t = 0.6 eV; t_r = 0.3 eV
E = 1.9 eV above HOMO-band centre; Gamma = 0.3 eV
lead hopping = 2.0 eV; coupling to each leg = 0.3873 eV
band tops: even 0.900 eV, odd 1.500 eV
cosh theta: even 1.8333, odd 1.3333
theta: even 1.2149, odd 0.7954
kappa: even 3.037 /nm, odd 1.988 /nm
2 kappa: even 6.074 /nm, odd 3.977 /nm
transfer matrix, slowest: theta 0.7954, parity -1.000
transfer matrix, next: theta 1.2149, parity +1.000
at E = -1.9 eV the slowest mode has parity +1.000
N, T even contacts, T odd contacts, T separate reservoirs:
   2  1.596e-03  6.517e-03  8.112e-03
   4  1.236e-05  2.666e-04  2.790e-04
   6  9.587e-08  1.107e-05  1.116e-05
   8  7.433e-10  4.595e-07  4.602e-07
  10  5.764e-12  1.908e-08  1.908e-08
example: N = 6, end-to-end length = 2.00 nm
T even, long-ladder formula, N = 6: 9.587e-08
conductance, even contacts = 7.428 pS
conductance, separate reservoirs = 864.8 pS
T separate / T even at N = 6: 116.4
T drop per rung: even 11.36, odd 4.91
measured decay of ln T per rung:
  both contacts even: 2.4298
  left even, right on one leg: 2.4298
  both on one leg: 1.5907
  separate reservoirs: 1.5907
leg detuning 0.05 eV: slow weight w = 1.727e-03
  crossover N*: formula 15.43, wave matching 15.48
  T / T_symmetric at N = 6: 1.028
contact ratio v2/v1 = 0.9: slow weight w = 2.762e-03
  crossover N*: formula 14.36, wave matching 14.37
  T / T_symmetric at N = 6: 1.055
  at N = 14: same asymmetry 3.439, opposite 0.0196
site disorder 0.05 eV rms, T/T_clean 10/50/90 %: 0.90 1.00 1.13
LUMO ladder centred at 5.5 eV, T ratio for two signs: 0.875, 1.154
thermal average / T(E): 77 K 1.0031, 300 K 1.0500
average over 0.1 V bias window / T(E): 1.0182
activation energy to odd band, infinite ladder = 0.400 eV
  Boltzmann factor at 77 K: 6.60e-27
  Boltzmann factor at 300 K: 1.91e-07
vacuum, 5.0 eV barrier: kappa = 11.46 /nm, exp(-2 kappa L) = 1.3e-20
OK
```
